# Threshold Reduction from Yau's Trapezoidal Charge Sharing: A Worked Exercise: verification in Python

```python
"""Yau charge sharing in a bulk n-channel transistor at low drain bias.

Result under test, for L >= 2*inset:
    shift = -(q*N_A*W/C_ox) * inset/L
    inset = r_j*(sqrt(1 + 2*W/r_j) - 1)
r_j: junction depth and corner radius; W: depletion width under the gate;
L: channel length between junctions at the surface; N_A: acceptor density;
C_ox: oxide capacitance per area; inset: horizontal distance from a surface
junction edge to the nearby bottom corner of the gate-controlled trapezoid.
For L < 2*inset the region is a triangle with charge fraction L/(4*inset).
Lengths are in nm and potentials in V unless a name says otherwise.
"""
import numpy as np
from scipy.constants import e as q, epsilon_0
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, minimize_scalar

NM = 1e-9
r_j, W, L = 100.0, 100.0, 500.0
psi, t_ox = 0.80, 5.0
eps_s_rel, eps_ox_rel = 12.0, 4.0
eps_s = eps_s_rel * epsilon_0
C_ox = eps_ox_rel * epsilon_0 / (t_ox * NM)      # F/m^2


def doping(width):
    """Acceptor density in m^-3 giving band bending psi at this width."""
    return 2 * eps_s * psi / (q * (width * NM)**2)


def inset_formula(radius, width):
    return radius * (np.sqrt(1 + 2 * width / radius) - 1)


def fraction_formula(length, inset):
    if length >= 2 * inset:
        return 1 - inset / length
    return length / (4 * inset)


def oxide_drop_formula(width):
    return 2 * psi * eps_s_rel / eps_ox_rel * t_ox / width


def shift_formula(length, radius, width):
    inset = inset_formula(radius, width)
    return -oxide_drop_formula(width) * (1 - fraction_formula(length, inset))


def distance_to_junction(x, depth, radius):
    """Least distance from a point to the quarter-circular junction."""
    def distance(angle):
        return np.hypot(x + radius - radius * np.cos(angle),
                        depth - radius * np.sin(angle))
    return minimize_scalar(distance, bounds=(0, np.pi / 2),
                           method="bounded", options={"xatol": 1e-9}).fun


def inset_numeric(radius, width, junction_width):
    """Point at the bottom of the layer, junction_width from the arc."""
    return brentq(lambda x: distance_to_junction(x, width, radius)
                  - junction_width, 0.0, 2 * width, xtol=1e-9)


def fraction_numeric(length, inset, width, cells=100000):
    """Average gate-owned depth along the channel, divided by width."""
    x = (np.arange(cells) + 0.5) * length / cells
    from_source = width * x / inset
    from_drain = width * (length - x) / inset
    owned = np.minimum(width, np.minimum(from_source, from_drain))
    return owned.mean() / width


def shift_numeric(length, inset, width):
    """Difference of oxide drops for shared and full depletion charge."""
    full_charge = q * doping(width) * width * NM
    shared_charge = full_charge * fraction_numeric(length, inset, width)
    return (shared_charge - full_charge) / C_ox


# Planar layer: integrate the field over depth to recover the band bending.
for width in (50.0, W):
    field = lambda y, w=width: q * doping(w) * (w - y) * NM / eps_s
    bending = quad(field, 0, width)[0] * NM
    assert abs(bending - psi) < 1e-10
    direct_drop = q * doping(width) * width * NM / C_ox
    assert abs(direct_drop - oxide_drop_formula(width)) < 1e-12

# Geometry, charge and threshold shift, in both length regimes.
for radius, width in ((50., W), (r_j, W), (200., W), (r_j, 50.)):
    corner = inset_numeric(radius, width, width)
    assert abs(corner - inset_formula(radius, width)) < 1e-5
    for length in (60., 125., 250., L, 1000.):
        counted = fraction_numeric(length, corner, width)
        derived = fraction_formula(length, inset_formula(radius, width))
        assert abs(counted - derived) < 1e-6
        assert abs(shift_numeric(length, corner, width)
                   - shift_formula(length, radius, width)) < 1e-6

inset = inset_formula(r_j, W)
corner = inset_numeric(r_j, W, W)
V_B = oxide_drop_formula(W)
F = fraction_formula(L, inset)
shift = shift_formula(L, r_j, W)

# Error of using the trapezoid formula where the region is a triangle.
L_tri = 125.0
F_tri = fraction_numeric(L_tri, corner, W)
F_naive = 1 - inset / L_tri
assert L_tri < 2 * inset
assert abs(F_tri - F_naive
           - (2 * inset - L_tri)**2 / (4 * inset * L_tri)) < 1e-6

# Junction-depth trend and upper bound, using numerically found corners.
corners = [inset_numeric(r, W, W) for r in (10., 50., 100., 200., 2000.)]
assert np.all(np.diff(corners) > 0) and corners[-1] < W
bound = 2 * psi * eps_s_rel / eps_ox_rel * t_ox / L
assert all(abs(shift_numeric(L, c, W)) < bound for c in corners)
assert corners[-1] > 0.95 * W

# Width trend at fixed band bending: smaller lost fraction, larger shift.
corner_thin = inset_numeric(r_j, 50., 50.)
assert corner_thin < corner
assert abs(shift_numeric(L, corner_thin, 50.)) > abs(
    shift_numeric(L, corner, W))

# Shortest channel for a chosen permitted reduction.
allowed = 0.050
L_min = V_B * inset / allowed
L_root = brentq(lambda length: shift_numeric(length, corner, W) + allowed,
                150., 2000.)
assert L_min > 2 * inset and abs(L_min - L_root) < 1e-3

# Cylindrical junction with the same potential drop as the planar layer.
curvature = q * doping(W) * NM**2 / eps_s        # V/nm^2


def cylinder_drop(R):
    return curvature / 2 * (R**2 * np.log(R / r_j) - (R**2 - r_j**2) / 2)


R_cyl = brentq(lambda R: cylinder_drop(R) - psi, r_j, r_j + 2 * W)
radial = solve_ivp(lambda r, y: [y[1], curvature - y[1] / r],
                   (R_cyl, r_j), [0., 0.], rtol=1e-10, atol=1e-13)
assert radial.success and abs(radial.y[0, -1] - psi) < 1e-7
w_cyl = R_cyl - r_j
assert w_cyl < W
inset_cyl = np.sqrt((r_j + w_cyl)**2 - W**2) - r_j
corner_cyl = inset_numeric(r_j, W, w_cyl)
assert abs(inset_cyl - corner_cyl) < 1e-5
shift_cyl = -V_B * inset_cyl / L
assert abs(shift_cyl - shift_numeric(L, corner_cyl, W)) < 1e-6

print(f"junction depth r_j = {r_j:.0f} nm")
print(f"depletion width W = {W:.0f} nm")
print(f"channel length L = {L:.0f} nm")
print(f"band bending psi = {psi:.2f} V")
print(f"oxide thickness = {t_ox:.0f} nm")
print(f"relative permittivity, semiconductor = {eps_s_rel:.0f}")
print(f"relative permittivity, oxide = {eps_ox_rel:.0f}")
print(f"acceptor density N_A = {doping(W) * 1e-6:.4e} cm^-3")
print(f"oxide capacitance C_ox = {C_ox * 1e2:.4f} uF/cm^2")
print(f"full depletion charge = {q*doping(W)*W*NM*1e2:.4f} uC/cm^2")
print(f"long-channel oxide drop V_B = {V_B * 1e3:.2f} mV")
print(f"corner inset, formula = {inset:.4f} nm")
print(f"corner inset, distance search = {corner:.4f} nm")
print(f"trapezoid bottom length = {L - 2 * inset:.3f} nm")
print(f"gate-controlled fraction F = {F:.5f}")
print(f"fraction from depth average = {fraction_numeric(L,corner,W):.5f}")
print(f"threshold shift = {shift * 1e3:.3f} mV = {shift:.6f} V")
print(f"shift from charge count = {shift_numeric(L,corner,W)*1e3:.3f} mV")
print(f"upper bound on reduction at this L = {bound * 1e3:.2f} mV")
print(f"trapezoid-triangle boundary 2*inset = {2 * inset:.3f} nm")
for length in (1000., 500., 250., 125.):
    print(f"L = {length:.0f} nm: F = {fraction_formula(length,inset):.5f}, "
          f"shift = {shift_formula(length, r_j, W)*1e3:.3f} mV")
print(f"L = {L_tri:.0f} nm, misused trapezoid: F = {F_naive:.5f}, "
      f"shift = {-V_B * (1 - F_naive) * 1e3:.3f} mV")
for radius in (50., 100., 200.):
    print(f"r_j = {radius:.0f} nm: inset = {inset_formula(radius,W):.3f} nm, "
          f"shift = {shift_formula(L, radius, W)*1e3:.3f} mV")
thin = inset_formula(r_j, 50.)
print(f"W = 50 nm, same psi: N_A = {doping(50.) * 1e-6:.4e} cm^-3")
print(f"W = 50 nm: V_B = {oxide_drop_formula(50.)*1e3:.2f} mV, "
      f"inset = {thin:.3f} nm")
print(f"W = 50 nm: lost fraction = {thin / L:.5f}, "
      f"shift = {shift_formula(L, r_j, 50.)*1e3:.3f} mV")
print(f"W = 100 nm: lost fraction = {inset / L:.5f}")
print(f"permitted reduction = {allowed * 1e3:.0f} mV")
print(f"shortest L for permitted reduction = {L_min:.2f} nm")
print(f"cylindrical junction depletion width = {w_cyl:.3f} nm")
print(f"inset with cylindrical width = {inset_cyl:.3f} nm")
print(f"shift with cylindrical width = {shift_cyl * 1e3:.3f} mV")
print(f"relative change of reduction = {(shift_cyl/shift-1)*100:.2f} %")
print("done: every assertion held")
```

Running it gives:

```
junction depth r_j = 100 nm
depletion width W = 100 nm
channel length L = 500 nm
band bending psi = 0.80 V
oxide thickness = 5 nm
relative permittivity, semiconductor = 12
relative permittivity, oxide = 4
acceptor density N_A = 1.0611e+17 cm^-3
oxide capacitance C_ox = 0.7083 uF/cm^2
full depletion charge = 0.1700 uC/cm^2
long-channel oxide drop V_B = 240.00 mV
corner inset, formula = 73.2051 nm
corner inset, distance search = 73.2051 nm
trapezoid bottom length = 353.590 nm
gate-controlled fraction F = 0.85359
fraction from depth average = 0.85359
threshold shift = -35.138 mV = -0.035138 V
shift from charge count = -35.138 mV
upper bound on reduction at this L = 48.00 mV
trapezoid-triangle boundary 2*inset = 146.410 nm
L = 1000 nm: F = 0.92679, shift = -17.569 mV
L = 500 nm: F = 0.85359, shift = -35.138 mV
L = 250 nm: F = 0.70718, shift = -70.277 mV
L = 125 nm: F = 0.42688, shift = -137.548 mV
L = 125 nm, misused trapezoid: F = 0.41436, shift = -140.554 mV
r_j = 50 nm: inset = 61.803 nm, shift = -29.666 mV
r_j = 100 nm: inset = 73.205 nm, shift = -35.138 mV
r_j = 200 nm: inset = 82.843 nm, shift = -39.765 mV
W = 50 nm, same psi: N_A = 4.2442e+17 cm^-3
W = 50 nm: V_B = 480.00 mV, inset = 41.421 nm
W = 50 nm: lost fraction = 0.08284, shift = -39.765 mV
W = 100 nm: lost fraction = 0.14641
permitted reduction = 50 mV
shortest L for permitted reduction = 351.38 nm
cylindrical junction depletion width = 89.503 nm
inset with cylindrical width = 60.970 nm
shift with cylindrical width = -29.265 mV
relative change of reduction = -16.71 %
done: every assertion held
```
